\section*{Complex-Band Decay and Polarization Reversal in a Rice–Mele Ferroelectric Barrier}

\section{Result and conventions}

A Rice--Mele chain has cells of length $a$, each with an A site at energy $+\Delta$ and a B site at energy $-\Delta$. The hopping from A to B inside a cell is $t_1$; that from B to the A site of the next cell is $t_2$. Energies are measured from midgap. Take $t_1,t_2>0$, $\Delta>0$ and no internal field, so that all cells are alike. For an energy in the central gap,
\begin{equation}
|E|<E_{\rm g},\qquad E_{\rm g}=\sqrt{\Delta^2+(t_1-t_2)^2},
\end{equation}
a wave function decays as $e^{-\kappa z}$, with
\begin{equation}
\boxed{\cosh\kappa a=C\equiv\frac{\Delta^2+t_1^2+t_2^2-E^2}{2t_1t_2}.}
\label{main}
\end{equation}
Exchanging $t_1$ and $t_2$ at fixed $\Delta$ reverses the polarization. It leaves $C$, and therefore $\kappa(E)$, unchanged.

The comparison is made at the same $E$ relative to midgap. It concerns the decay constant; the transmission of a film also has a prefactor set by its contacts, which may change.

\section{Why the exchange reverses polarization}

Put A sites at $na$ and B sites at $(n+\tfrac12)a$. Reflection about the A site at the origin sends B$_n$ to B$_{-n-1}$, so the bond A$_n$B$_n$, with hopping $t_1$, lands on A$_{-n}$B$_{-n-1}$, where the hopping was $t_2$. The reflected chain is the original with its hoppings exchanged and its site energies unchanged. Polarization is odd under reflection, so it changes sign, up to the polarization quantum.

The size of the electronic part follows from the centre of charge of the filled band. With $q=ka$, the Bloch Hamiltonian in the basis (A,B) has diagonal elements $\pm\Delta$ and off-diagonal element
\begin{equation}
h(q)=t_1e^{iq/2}+t_2e^{-iq/2}.
\end{equation}
Write $t_1=t_0+\delta$ and $t_2=t_0-\delta$. Then $H=\mathbf v\cdot\boldsymbol\sigma$, where $h=v_x-iv_y$ and
\begin{equation}
\mathbf v=\left(2t_0\cos\tfrac q2,\,-2\delta\sin\tfrac q2,\,\Delta\right),
\qquad \varepsilon=|\mathbf v|.
\end{equation}
The Wannier centre is $x=(a/2\pi)\oint A_q\,dq$, with $A_j=i\langle u|\partial_ju\rangle$ and $u$ the lower state. Differentiating under the integral and dropping the total $q$ derivative gives
\begin{equation}
\frac{dx}{d\delta}=-\frac a{2\pi}\oint F\,dq,\qquad
F=\partial_qA_\delta-\partial_\delta A_q=-2\,{\rm Im}\langle\partial_qu|\partial_\delta u\rangle .
\end{equation}
Normalization makes $\langle u|\partial_ju\rangle$ imaginary, so the parts of the two derivatives along $u$ contribute a real product and drop out. First-order perturbation theory supplies the part of each derivative along the upper state $w$, with energy denominator $-2\varepsilon$:
\begin{equation}
F=-\frac{2}{4\varepsilon^2}\,{\rm Im}\,
\langle u|\partial_qH|w\rangle\langle w|\partial_\delta H|u\rangle .
\end{equation}
Use $|w\rangle\langle w|=1-|u\rangle\langle u|$. The subtracted term is real. In the other, $\sigma_i\sigma_j=\delta_{ij}+i\epsilon_{ijk}\sigma_k$ and $\langle u|\boldsymbol\sigma|u\rangle=-\mathbf v/\varepsilon$, so
\begin{equation}
F=\frac{\mathbf v\cdot(\partial_q\mathbf v\times\partial_\delta\mathbf v)}{2\varepsilon^3}
=\frac{t_0\Delta\sin^2(q/2)}{\varepsilon^3}.
\end{equation}
The last step uses $\partial_\delta\mathbf v=(0,-2\sin\frac q2,0)$, which leaves a cross product with $z$ component $2t_0\sin^2\frac q2$.

At $\delta=0$ the centre lies on B: reflection about B is then a symmetry, and reducing $t_0$ to zero leaves the filled state on B without closing the gap. The displacement $d$ from B is therefore
\begin{equation}
\frac da=-\frac{t_0\Delta}{2\pi}\int_0^\delta d\delta'
\int_0^{2\pi}\frac{\sin^2(q/2)\,dq}
{[\Delta^2+4t_0^2\cos^2\frac q2+4\delta'^2\sin^2\frac q2]^{3/2}} .
\label{shift}
\end{equation}
It is odd in $\delta$. For $t_1>t_2$ the electrons move left, towards the stronger bond. With two electrons per chain cell and one chain cell per volume $a^3$, the electronic polarization is
\begin{equation}
P=-\frac{2ed}{a^3}.
\label{pol}
\end{equation}

The condition $\Delta\neq0$ matters. At $\Delta=0$ the switching path closes the gap at $\delta=0$, and the chain has reflection symmetry about its bond centres, so it has no reversible polarization of this kind. The displacement does not vanish in this limit: as $\Delta\to0^+$, $|d|$ grows towards $a/4$, the centre of the stronger bond, and the two values of $P$ then differ by $e/a^2$. This is half the ambiguity $2e/a^2$ of (\ref{pol}), whose two electrons share a centre defined modulo $a$. If the sign of $\Delta$ were changed together with the exchange, A and B would merely trade names: the result would be the original crystal moved by half a cell.

\section{First derivation: complex Bloch waves}

Let $a_n$ and $b_n$ be the amplitudes on the two sites of cell $n$. The Schr\"odinger equation at each site reads
\begin{align}
(E-\Delta)a_n&=t_1b_n+t_2b_{n-1},\label{sa}\\
(E+\Delta)b_n&=t_1a_n+t_2a_{n+1}.\label{sb}
\end{align}
In a uniform crystal, seek solutions multiplied by $\lambda$ from one cell to the next. Then $b_{n-1}=b_n/\lambda$, $a_{n+1}=\lambda a_n$, and
\begin{equation}
(E-\Delta)a_n=(t_1+t_2/\lambda)b_n,\qquad
(E+\Delta)b_n=(t_1+t_2\lambda)a_n .
\end{equation}
These are two homogeneous linear equations for $a_n$ and $b_n$. A nonzero solution requires their determinant to vanish, so $(E-\Delta)(E+\Delta)=(t_1+t_2/\lambda)(t_1+t_2\lambda)$, or
\begin{equation}
E^2-\Delta^2=t_1^2+t_2^2+t_1t_2(\lambda+\lambda^{-1}).
\label{lambda}
\end{equation}
For a travelling wave $\lambda=e^{ika}$, and this is the real band structure
\begin{equation}
E^2=\Delta^2+t_1^2+t_2^2+2t_1t_2\cos ka .
\end{equation}
The smallest $E^2$ occurs at $ka=\pi$ and equals $E_{\rm g}^2$.

In the gap, (\ref{lambda}) becomes $\lambda+\lambda^{-1}=-2C$. Subtracting one from $C$,
\begin{equation}
C-1=\frac{\Delta^2+(t_1-t_2)^2-E^2}{2t_1t_2}
=\frac{E_{\rm g}^2-E^2}{2t_1t_2},
\label{cminus}
\end{equation}
so $C>1$ precisely when $|E|<E_{\rm g}$. The roots $\lambda=-C\pm\sqrt{C^2-1}$ are then real and negative, with product one. Writing them as $-e^{\mp\kappa a}$ gives $2\cosh\kappa a=2C$, which is (\ref{main}). The minus sign is the phase of the zone boundary, $ka=\pi+i\kappa a$.

The exchange turns a wave with factor $\lambda$ into one with factor $1/\lambda$, as a reflection must. Since both belong to the same pair, the set of decay rates is unchanged. The wave itself is not. For the solution decaying to the right, (\ref{sb}) gives, when $E\neq-\Delta$,
\begin{equation}
\frac{b_n}{a_n}=\frac{t_1-t_2e^{-\kappa a}}{E+\Delta}
\quad\longrightarrow\quad
\frac{t_2-t_1e^{-\kappa a}}{E+\Delta}
\label{ratio}
\end{equation}
on reversal. A contact can sense this change of composition although the decay is the same.

Three limits show what sets $\kappa$. Near a band edge $\kappa a$ is small, $C-1\simeq(\kappa a)^2/2$, and (\ref{cminus}) gives
\begin{equation}
\kappa a\simeq\sqrt{\frac{E_{\rm g}^2-E^2}{t_1t_2}},
\end{equation}
which vanishes at the edge. For $C\gg1$, $\kappa a\simeq\ln 2C$: weak hopping costs a logarithm per cell. At $E=\pm\Delta$, $C=(t_1/t_2+t_2/t_1)/2$ and $\kappa a=|\ln(t_1/t_2)|$; the exchange inverts the ratio inside the logarithm, and the absolute value removes the difference.

Differentiating (\ref{main}) at fixed hoppings gives
\begin{equation}
\frac{d\kappa}{dE}=-\frac{E}{a\,t_1t_2\sinh\kappa a},
\label{slope}
\end{equation}
so decay is fastest at midgap.

If $t_1t_2<0$, changing the sign of both amplitudes in every second cell makes the product positive. Then $|t_1t_2|$ replaces $t_1t_2$ in (\ref{main}), $|t_1|-|t_2|$ replaces $t_1-t_2$ in $E_{\rm g}$, and $\lambda$ becomes positive.

\section{Second derivation: transmission of a finite film}

The same constant can be found without assuming a Bloch form. Take $N$ cells followed by one more A site, so that both ends are A and the length is $L=Na$. The end sites couple to wide-band contacts, described by self-energies $-i\Gamma_L/2$ and $-i\Gamma_R/2$ with constant $\Gamma_L,\Gamma_R>0$. Coherent transmission is
\begin{equation}
T=\Gamma_L\Gamma_R|G_{1,N+1}|^2,
\end{equation}
where $G$ is the Green function between the first and last A sites.

Let $y=E+\Delta\neq0$. Equation (\ref{sb}) gives $b_n=(t_1a_n+t_2a_{n+1})/y$. Inserting this in the A equations leaves a tridiagonal matrix $K=G^{-1}$ on the A sites:
\begin{align}
K_{nn}&=E-\Delta-\frac{t_1^2+t_2^2}{y}\quad\text{(interior)},&
K_{n,n+1}&=-\frac{t_1t_2}{y},\\
K_{11}&=E-\Delta+\frac{i\Gamma_L}2-\frac{t_1^2}{y},&
K_{N+1,N+1}&=E-\Delta+\frac{i\Gamma_R}2-\frac{t_2^2}{y}.
\end{align}
Each end has one B neighbour, hence one hopping term. Factor out $-t_1t_2/y$, so $K=-(t_1t_2/y)M$. Since $(E-\Delta)y=E^2-\Delta^2$, the interior diagonal of $M$ is $2C$, its neighbouring off-diagonal elements are $1$, and its end elements are $2C-\alpha_L$ and $2C-\alpha_R$, with
\begin{equation}
\alpha_L=\frac{t_2}{t_1}+\frac{iy\Gamma_L}{2t_1t_2},\qquad
\alpha_R=\frac{t_1}{t_2}+\frac{iy\Gamma_R}{2t_1t_2}.
\end{equation}

The cofactor for the corner of $M^{-1}$ is a triangular determinant with ones on its diagonal, so that corner is $(-1)^N/D$, where $D=\det M$. Hence
\begin{equation}
T=\frac{\Gamma_L\Gamma_Ry^2}{t_1^2t_2^2|D|^2}.
\label{T}
\end{equation}

To find $D$, let $U_n$ be the determinant of an $n\times n$ matrix of the same form with $2C$ everywhere on its diagonal. Expansion along the last row gives
\begin{equation}
U_n=2C\,U_{n-1}-U_{n-2},\qquad U_0=1,\quad U_1=2C .
\end{equation}
Define $u>0$ by $\cosh u=C$. The solution is $U_n=\sinh[(n+1)u]/\sinh u$, because $\sinh[(n+1)u]+\sinh[(n-1)u]=2\cosh u\sinh nu$. The determinant is linear in each end element, so
\begin{equation}
D=U_{N+1}-(\alpha_L+\alpha_R)U_N+\alpha_L\alpha_RU_{N-1}.
\label{D}
\end{equation}
Separating growing and falling exponentials,
\begin{equation}
D=\frac{e^{(N+2)u}p-e^{-(N+2)u}\tilde p}{2\sinh u},
\end{equation}
with $p=(1-\alpha_Le^{-u})(1-\alpha_Re^{-u})$ and $\tilde p$ obtained by $u\to-u$. Neither factor of $p$ vanishes, since each has a nonzero imaginary part. For large $N$,
\begin{equation}
T\simeq\frac{4\Gamma_L\Gamma_Ry^2\sinh^2u\;e^{-4u}}
{t_1^2t_2^2|p|^2}\,e^{-2Nu}.
\label{asym}
\end{equation}
An amplitude decay constant $\kappa$ means $T\propto e^{-2\kappa Na}$. Therefore $\kappa a=u$ and $\cosh\kappa a=C$, again (\ref{main}). The exchange leaves $C$ alone and changes $p$.

Label as $+$ the state with $t_1>t_2$ and as $-$ its reverse. Equation (\ref{asym}) gives
\begin{equation}
\frac{T_+}{T_-}\to\frac{|p_-|^2}{|p_+|^2},
\label{limit}
\end{equation}
a constant independent of thickness, though not of energy. The isolated film has an end state at $E=\Delta$, with $b_n=0$ and $a_{n+1}=-(t_1/t_2)a_n$, which sits at the right end in state $+$ and at the left end in state $-$. At that energy one factor of $p_+$ is proportional to $\Gamma_R$ and one factor of $p_-$ to $\Gamma_L$. Unequal contacts can then make the constant large, and it is reached only at large $N$. If $\Gamma_L=\Gamma_R$, the exchange swaps $\alpha_L$ and $\alpha_R$. Equation (\ref{D}) is symmetric in them, so the two transmissions are then equal at every $N$. This rests on both ends being the same kind of site. A film with one A end and one B end is not the mirror image of its reverse, and its ratio differs from one even with equal contacts (1.08 with A at the left end and 0.93 with B at the left end, for the parameters used below and $\Gamma_L=\Gamma_R=1$ eV).

\section{What each derivation assumes}

Both assume one nearest-neighbour chain, uniform site energies and hoppings, and the same $E$ and $\Delta$ in the two states. The first adds an unbounded uniform crystal and the Bloch form. It needs no electrodes and covers the whole gap, including $E=-\Delta$, but cannot predict a resistance ratio.

The second replaces the Bloch form by a determinant recursion. It adds coherent transport, wide-band contacts with purely imaginary self-energies that are the same in both states, A-site terminations and $E\neq-\Delta$. In return it gives the prefactor, and shows that unequal contacts can distinguish the states while the exponential cannot.

\section{When an internal field remains}

Incomplete screening leaves a field that reverses with polarization. Let its magnitude be $F$, and pin the band alignment at the left contact, $z=0$. In state $+$ the polarization points right and the depolarizing field left, so an electron has potential energy $-eFz$; in state $-$ it has $+eFz$. For a slowly varying potential, the leading exponent uses the local decay constant:
\begin{align}
\ln\frac{T_+}{T_-}&\simeq2\int_0^L[\kappa(E-eFz)-\kappa(E+eFz)]\,dz\nonumber\\
&\simeq-4\frac{d\kappa}{dE}eF\int_0^Lz\,dz
=-2\frac{d\kappa}{dE}eFL^2 .
\label{field}
\end{align}
For $E>0$ this is positive and grows as $L^2$ at fixed $F$, as long as $eFL$ is small against $E_{\rm g}-|E|$. In a short-circuited junction with screening length $\lambda$ and film permittivity $\epsilon$ the field itself falls with thickness, roughly as $1/(L+\epsilon\lambda)$, so the growth becomes nearer linear in $L$ once $L$ exceeds $\epsilon\lambda$. Equation (\ref{field}) omits contact terms and higher powers of the field.

The coefficient depends on where the potential is pinned. If it vanishes at $z=fL$ instead of $z=0$, then $\int_0^L(z-fL)\,dz=(1-2f)L^2/2$, so the exponent in (\ref{field}) is multiplied by $1-2f$ and vanishes at $f=\tfrac12$. If both ends are A sites, the contacts are equal and the potential is antisymmetric about the film centre, the reversed junction is the mirror image of the first. The matrix $K$ is symmetric, so transmission is the same in both directions, and the contrast vanishes even with the field present.

\section{A film in the regime of barium titanate}

An alternating Ti--O chain suits the model: A stands for Ti, B for O, and unequal bonds give unequal hoppings. Hoppings between $p$ and $d$ orbitals alternate in sign, so $t_1t_2<0$ and the gap lies at $k=0$; $\kappa$, $T$ and $d$ depend only on the magnitudes, which are used here. Rough parameters are $a=0.40$ nm, $\Delta=1.6$ eV, hoppings 1.5 and 1.1 eV, and $E=0.6$ eV. The gap is $2E_{\rm g}=3.30$ eV, and the upper band lies 1.05 eV above $E$. Equation (\ref{main}) gives
\begin{equation}
\cosh\kappa a=\frac{2.56+2.25+1.21-0.36}{2(1.5)(1.1)}=1.715,
\end{equation}
so $\kappa a=1.134$ and $\kappa=2.84\ {\rm nm}^{-1}$ for both polarizations. Transmission falls by $2\kappa/\ln10=2.46$ decades per nanometre.

A Berry-phase sum over 2000 wave vectors gives $d=\mp0.0118$ nm in states $\pm$, and (\ref{pol}) gives $P=\pm5.9\ \mu{\rm C/cm^2}$. These values keep the sites equally spaced. Moving B along the stronger bond towards A by 0.009 to 0.015 nm reduces $|d|$, measured from B, to 0.0104 to 0.0095 nm and $|P|$ to 5.2 to 4.8 $\mu{\rm C/cm^2}$. Measuring from B lets the compensating charge $+2e$ move with B; measured from the undisplaced site, $|d|$ grows to 0.019 to 0.025 nm and $|P|$ to 9.7 to 12 $\mu{\rm C/cm^2}$. The evanescent wave changes too: with $e^{-\kappa a}=0.322$, (\ref{ratio}) gives $b/a=0.52$ in state $+$ and $0.28$ in state $-$.

Take $\Gamma_L=1.0$ eV and $\Gamma_R=0.2$ eV. Then (\ref{T}) gives:

\begin{center}
\begin{tabular}{cccc}
$L$ (nm) & $T_+$ & $T_-$ & $T_+/T_-$\\
1.6 & $1.70\times10^{-5}$ & $1.60\times10^{-5}$ & 1.06\\
2.4 & $1.82\times10^{-7}$ & $1.72\times10^{-7}$ & 1.06\\
4.0 & $2.09\times10^{-11}$ & $1.97\times10^{-11}$ & 1.06
\end{tabular}
\end{center}

The transmission drops by six decades while the ratio stays at its limit (\ref{limit}). The value 1.06 belongs to $E=0.6$ eV; with the same contacts the limit is 1.02 at midgap, 1.55 at 1.3 eV and 8.1 at $E=\Delta$. It also belongs to the contact model. Real parts of about $\pm\Gamma/2$ in the self-energies move it between about 0.85 and 1.25. If a contact bond continues the alternation of the film, with $\Gamma$ scaling as its squared hopping and taking the quoted value at the mean hopping 1.3 eV, it becomes 0.65 (left bond only), 1.96 (right only) or 1.20 (both). The limit is reached early because the correction to $D$ is of relative order $e^{-2(N+2)\kappa a}$, about $10^{-6}$ at $N=4$ before a factor $\tilde p/p$.

At $L=2.4$ nm, a residual field of 1 MV/cm drops 0.24 eV across the film. With $d\kappa/dE=-0.652\ {\rm nm^{-1}eV^{-1}}$, (\ref{field}) gives an exponent $2(0.652)(0.1)(2.4)^2=0.75$, or a factor 2.1; the contact ratio raises it to 2.2. Solving the chain with linearly shifted site energies gives $T_+/T_-=3.6$. The leading law thus underestimates the contrast in this six-cell film. The field adds 1.23 to $\ln(T_+/T_-)$, of which 1.20 is linear in $F$. The part missing from the law is therefore mainly a contact term, linear in $F$ and proportional to $L$ (about 0.185 per nanometre at this field); higher powers add only 0.03 in this film, but 0.7 at $L=6.4$ nm and 2.7 at $L=8.8$ nm. The curvature of the bulk $\kappa(E)$ towards the band edge supplies 0.4 and 1.6 of these; the rest depends on the contacts, and $\Gamma_R=3$ eV gives totals of 0.2 and 1.1.

Other neglected effects can be sized for the same film:
\begin{itemize}
\item If state $-$ has 10\% less bond alternation at the same mean hopping, $\kappa$ falls to $2.81\ {\rm nm}^{-1}$ and $T_-$ rises by 11\%. At fixed $\Delta$ and mean hopping, the equality requires two states of equal magnitude.
\item A charge midway between two metal planes has image energy $-e^2\ln2/(4\pi\epsilon_0\epsilon L)$. For a rough optical $\epsilon=5$ this is $-0.083$ eV. Applied as a uniform barrier lowering, it multiplies $T_+$ by 1.5 and shifts $\kappa$ equally in both states. The lowering is smallest at the centre, so this understates the effect: the classical image potential taken site by site, with the planes 0.2 to 0.1 nm outside the end sites, multiplies $T_+$ by 3.6 to 17 and raises $T_+/T_-$ to 1.13 to 1.41.
\item Averaging $T_+(E)$ over the thermal window at 300 K raises it by 4\%. The Boltzmann factor for reaching the upper band is $2\times10^{-18}$, far below $T_+$.
\item To linear order, a barrier shift of $1/(2L|d\kappa/dE|)=0.32$ eV changes the exponent $2\kappa L$ by one. Because $\kappa(E)$ is curved, the actual change is 1.36 on lowering and 0.71 on raising, and never more than 0.90 on raising, since $\kappa$ peaks at midgap. With the energy dependence of the prefactor included, $T_+$ of this film changes by a factor $e$ when the barrier is lowered by 0.18 eV or raised by 0.25 eV. Transverse motion can exceed this scale. If each A site also couples by $t_\perp=1.3$ eV to in-plane B neighbours along one direction, its level rises by $4t_\perp^2\sin^2(q_\perp/2)/(E+\Delta)$, up to 3 eV. Averaging over $q_\perp$ lowers $T_+$ to 0.12 of its value at $q_\perp=0$ and leaves $T_+/T_-$ at 1.05.
\end{itemize}

In real barium titanate the cell length is roughly 0.4 nm, the gap roughly 3 eV and the bulk polarization roughly $25\ \mu{\rm C/cm^2}$. The model's polarization is several times smaller; it counts the electrons of one chain and omits the displaced ions. Its decay constant also omits other orbitals and defects. Zero internal field is also an idealization, since electrodes screen imperfectly. For the field, pinning, contacts and energy assumed here, breaking it moves the contrast $T_+/T_-$ from 1.06 to 3.6 (3.4 after the average over $q_\perp$). Pinning at $f=\tfrac14$, $\tfrac12$ and 1 gives 2.0, 1.1 and 0.34 instead. Equal contacts of 3 and 0.2 eV give 2.2 and 3.4, and the original contacts give 0.61 at $E=-0.6$ eV and 8.0 at $E=0.9$ eV. If the polarization is held at its bulk value, $F=P\lambda/[\epsilon_0(L+\epsilon\lambda)]$ is 2 MV/cm for $\lambda=0.02$ nm and $\epsilon=20$, which gives a contrast of 14 when the potential is pinned at the left contact, that is, when all of $\lambda$ lies at the right electrode; pinning at $f=\tfrac14$, $\tfrac12$ and 1 gives 4.0, 1.2 and 0.10. The field is 5 MV/cm for $\lambda=0.05$ nm and $\epsilon=5$, where the drop across the film exceeds the 1.05 eV barrier and (\ref{field}) no longer applies. A film may not sustain such fields. A Landau estimate with rough room-temperature coefficients puts the intrinsic coercive field near 0.15 MV/cm for the free crystal and at 1.2 to 1.8 MV/cm under 2.2 to 2.5\% compressive strain. On that estimate 1 MV/cm already needs a strained film, and at the two screening lengths above the uniform polarization is reduced or lost. Within this model, a contrast that keeps growing exponentially with thickness needs a difference in barrier profile or hopping magnitude between the two states (equal mean barriers do not exclude it: at $f=\tfrac12$, a fixed 1 MV/cm, $\Gamma_L=5$ eV and $\Gamma_R=0.2$ eV, $\ln(T_+/T_-)$ rises from 0.63 at $N=4$ to 1.80 at $N=24$); reversing the bond order alone gives a ratio that saturates, at (\ref{limit}) for a film with A sites at both ends. Before saturation an interface resonance can still make it grow: at $E=\Delta$ with $\Gamma_L=1$ eV and $\Gamma_R=10^{-3}$ eV, $T_+/T_-$ is 12, 140 and 1570 for $N=2,4,6$ and levels off near $3\times10^5$.

Numbers in the example were calculated in double precision.
